Referee comment: what an hours-long photocurrent tail says about free electrons

**The argument under review**

A semiconductor film is lit for ten seconds. Counted from one second after the light is switched off, its photocurrent falls by a factor of e in 7.5 hours. The argument submitted runs as follows. Current is carried by free electrons; the current lasts for hours; hence the electrons made by the light stay free for hours, and their free lifetime is 7.5 hours.

The first two statements can stand. The third does not follow, because the current at time t counts the electrons that are free at time t. It does not record how long each has been free, or where it was a minute earlier. The question is what else could supply the free electrons, and which measurement would tell the cases apart.

**A model with one kind of trap**

Let n be the density of free electrons and n_t that of trapped ones, both counted as excess over the dark values. A free electron is trapped at rate c and recombines at rate r = 1/τ_r. A trapped electron is released at rate e and cannot recombine directly. Light generates G free electrons per volume and time. Then

dn/dt = G − (c + r)n + e n_t

dn_t/dt = c n − e n_t

Constant rates require that few traps are filled and that empty recombination centres far outnumber the excess electrons. Holes are taken to be captured promptly, and the mobility is constant.

The rates c and e are linked. With capture cross-section σ, mean thermal speed v and trap density N_t, capture into nearly empty traps has rate c = σvN_t. In dark equilibrium, with total densities n₀ and n_t0, capture balances release:

σv n₀(N_t − n_t0) = e n_t0

For a nondegenerate band, n₀ = N_c exp[−(E_c − E_F)/kT], where N_c is the effective density of states. The trap, at depth E_t below the band edge E_c, obeys n_t0/(N_t − n_t0) = exp[(E_F − E_c + E_t)/kT]. Dividing the balance by n_t0, the Fermi level E_F cancels:

e = σv N_c exp(−E_t/kT)

Here E_t is an effective depth that absorbs the degeneracy factor of the trap.

**The slow decay**

In the dark, insert n and n_t proportional to exp(−st). A nonzero solution requires

(c + r − s)(e − s) − ce = 0

s² − (c + r + e)s + re = 0

The two roots have sum c + r + e and product re. If e ≪ c + r, the larger root is close to c + r, and the product fixes the smaller one:

λ = re/(c + r),  τ_tail = 1/λ = (c + r)/(re)

The fast root sets how quickly free electrons adjust to the traps; the slow root sets the tail. With p = c/(c + r), the probability that a free electron is trapped before it recombines, λ = e(1 − p): only the fraction 1 − p of releases ends in recombination.

Two limits show what the tail time can mean. If r ≫ c, then τ_tail → 1/e: most electrons recombine without being trapped, and those that are trapped are released about once before they recombine. If c ≫ r, then τ_tail ≈ c/(re), and many rounds of trapping and release stretch the decay. A long tail from traps therefore does not by itself prove repeated trapping; a deeper trap with a single release could give the same time.

During light of duration T, long compared with 1/(c + r), the free density follows the traps: n = (G + e n_t)/(c + r). Inserting this in the trap equation gives

dn_t/dt = p(G + e n_t) − e n_t = pG − λn_t

so that, starting from the dark state,

n_t(T) = (pG/λ)[1 − exp(−λT)]

At switch-off the term G disappears. The free density drops within microseconds from (G + e n_t)/(c + r) to e n_t/(c + r), a factor 1 + G/(e n_t), and then decays as exp(−λt).

**Numbers for a thin film**

Take a compensated GaN film at 300 K with rough material values: effective mass 0.2 electron masses, relative permittivity 9 and mobility 100 cm2/Vs. The mass gives v = 2.41×10⁷ cm/s and N_c = 2.24×10¹⁸ cm⁻³. The defect parameters are chosen, not measured: E_t = 0.60 eV, σ = 10⁻¹⁸ cm2, N_t = 10¹⁷ cm⁻³, τ_r = 50 μs and 10¹⁶ cm⁻³ empty recombination centres. Then

c = 10⁻¹⁸ × 2.41×10⁷ × 10¹⁷ = 2.41×10⁶ s⁻¹

r = 1/(50 μs) = 2.0×10⁴ s⁻¹

e = 4.5×10⁻³ s⁻¹

The mean free interval is 1/(c + r) = 0.41 μs, and the mean stay in a trap is 1/e = 222 s. An electron has on average 1 + c/r = 121 free intervals. Hence

τ_tail = 121 × 222 s ≈ 2.7×10⁴ s = 7.5 h

This is the decay time in the submitted argument, obtained with free intervals of less than a microsecond.

Let the light generate 5×10¹³ electrons per cm³ and second for 10 s. It leaves n_t = 4.96×10¹⁴ cm⁻³, half a percent of the traps. The free density is 2.15×10⁷ cm⁻³ at the end of the light and 9.2×10⁵ cm⁻³ one second later, a drop by a factor of 23. For a film 1000 nm thick, with a comb electrode of total width w = 10 cm, a gap of 100 μm and 1 V applied, the field is F = 100 V/cm. With d the thickness and q the elementary charge,

I = q n μ F w d

gives 1.5 pA one second after the light, 0.76 pA after 5 h and 0.39 pA after 10 h. At one second the film holds on average nine free electrons at any moment, fed by about 5×10⁹ trapped ones.

**The history of one electron**

A free interval ends by trapping or by recombination, at total rate c + r, so it outlasts a time t with probability exp[−(c + r)t]. For one second this is about 10 to the power −10⁶. Practically none of the current hours later comes from electrons that have stayed free since the light.

Free times are negligible beside trap stays, so releases occur at rate e while the electron survives. The probability of k releases by time t, each followed by recapture, for an electron that starts in a trap, is

P_k = exp(−et) (ept)^k / k!

Summing over k gives the survival probability exp[−e(1 − p)t] = exp(−λt), the tail again. Dividing P_k by this sum leaves a Poisson distribution with mean ept. After 5 h the survivors have been released 80 times on average. An electron that starts free must first be trapped, which multiplies its survival by p = 0.992: the result at 5 h is 0.992 × 0.513 = 0.509. A random simulation of 20,000 such histories gave 0.506, within its sampling error, and 80.4 releases per survivor. Their longest single free interval averaged 2.1 μs.

Contacts add a further interruption. Ohmic contacts are assumed, so an electron leaving at one electrode is replaced at the other, and the fixed positive charge keeps the excess density in place. Crossing the gap takes 1 μs of free time, or about 1/0.41 = 2.4 trap stays, roughly nine minutes. The histories above are therefore continued by replacements. What survives for hours is an excess density, not an individual electron in the film.

**The measurement that separates the cases**

The submitted conclusion is unproved, but the tail alone does not refute it either. Suppose there are no traps and free electrons recombine with a lifetime of 7.5 h, for instance because a barrier keeps them from the holes. The normalized tail, from one second after the light onward, is then the same exponential. The initial drop is absent, but an additional short-lived current could imitate it.

The size of the current does distinguish them. Add the two rate equations:

d(n + n_t)/dt = G − r n

Integrate from before the light until all excess electrons have gone. The left side gives zero, so

∫ n dt = GTτ_r

The traps have dropped out: they delay the free time but do not add to it. Recombination acts at rate r during free time alone, so the total free time of an electron averages τ_r, however often it is interrupted.

In the example the integral is 5×10¹⁴ × 50×10⁻⁶ = 2.5×10¹⁰ cm⁻³ s, of which 99% arrives after the light is off. At the same light dose, mobility, field and geometry, the barrier model gives an integral larger by τ_tail/τ_r = 5.4×10⁸. Its current one second after the light is 0.80 mA instead of 1.5 pA. The submission should therefore report the absorbed dose, the mobility, the voltage, the film and electrode dimensions and the time integral of the current, from which τ_r follows if each absorbed photon yields one free electron and electrons recombine only while free.

The same balance limits what traps can explain. If r is constant, the integral from time t onward is τ_r times the density of excess electrons still present. When nearly all are trapped, that density cannot much exceed N_t, so the integral cannot much exceed N_tτ_r. For an exponential tail this means n ≤ N_tτ_r/τ_tail, here 1.9×10⁸ cm⁻³ or about 0.3 nA. A single trap level stays well below this limit, because filling the traps speeds the decay: at constant r and half filling, n is 1.8×10⁸ cm⁻³ but the local decay time is only 1.9 h. At the same mobility, field and geometry, a much larger current with a 7.5 h tail would need more traps or slower recombination of free electrons.

**Several trap depths**

With trap levels i, the sum of all rate equations still contains the single loss r n, so the integral rule is unchanged. The shape does change. After switch-off n = Σ e_i n_ti/(c + r), with c the total capture rate, so moving electrons from shallow to deep traps lowers the current even before they recombine.

Dividing the same N_t equally among depths of 0.55, 0.60 and 0.65 eV and integrating the equations numerically gives a local decay time, −n/(dn/dt), of 0.47 h at ten minutes and 20 h at ten hours. A single lifetime read from such a curve depends on when it is read.

**How far the example can be trusted**

Persistent photoconductivity is known in GaN films, but this example is a model of one possible cause. Several of its choices restrict the example. The light is very weak, about 5×10⁹ absorbed photons per cm2 and second. The small trap cross-section is an assumption. So is the long free lifetime: 50 μs with 10¹⁶ centres per cm³ implies a cross-section of only 8×10⁻²⁰ cm2 for the centres, and with τ_r = 1 μs the same traps would give a tail of about 13 minutes. The dark Fermi level lies 0.90 eV below the band, so the dark free density is under 1% of the excess free density at 5 h; in a more conducting film the dark current could hide the tail, and the traps could already be full. Surface leakage and contact barriers are not included; leakage could exceed a picoampere signal, and barriers could reduce it.

Within the model, the release rate depends exponentially on trap depth and inverse temperature. Warming by 1 K speeds release by 9%; a trap 10 meV shallower speeds it by 47% and shortens the tail to about 5.1 h. The field, 10⁻⁴ MV/cm, lowers the barrier for release if the empty trap carries one positive charge, which raises the release rate by at most about 10% with the static permittivity of 9, or about 14% with a high-frequency value near 5.35. Trap filling and the extra recombination centres emptied by light lower n at 5 h by 2.4%, found by integrating the nonlinear equations.

Trapped electrons may also tunnel to a nearby centre. With an assumed attempt rate of 10¹³ s⁻¹ and a wavefunction decay length ħ/√(2mE_t) ≈ 0.56 nm, m being the effective mass, a centre within about 10 nm is reached during a mean trap stay of 222 s. At random positions, about 4% of the traps have one that close. That share looks small, but each release sends the electron to a new trap, so the risk returns at every stay. It is five times the 0.8% chance of recombining in a free interval, and it would shorten the tail from 7.5 h to about 1.3 h. The integrated current would then give about 8 μs instead of τ_r. These figures are sensitive to the assumptions: an attempt rate of 10¹⁰ s⁻¹ gives a tail of 2.1 h, and the free-electron mass in the decay length (0.25 nm) gives 5.2 h.

The numbers of the example therefore hold only if such tunnelling is negligible. The mechanism does not depend on this: with the same tunnelling, traps 0.65 eV deep would give a tail of about 8.5 h, again with free intervals of less than a microsecond.

**Recommendation**

The claim of a 7.5 h free lifetime should be withdrawn unless the integrated current supports it. Even then, 7.5 h would be the mean total free time, counted through replacements at the contacts; shallow traps could divide it into many short intervals. The present data establish a slow decay of the free-electron density; they do not establish how long an electron remains free.
